# Multiphonon capture coupling from orbital overlaps

## The error that the overlap form avoids

The electronic coupling for nonradiative capture is an off-diagonal matrix element of the derivative of the one-electron Hamiltonian with respect to a lattice coordinate. If only the derivative of the external potential is inserted, the rearrangement of the electrons is lost. In the mean-field example below this makes the coupling 6% too large in magnitude, and its square, which enters the rate, 13% too large. The complete derivative requires the response of the electrons to the displacement. The relation derived here needs only orbitals at displaced geometries and orbital energies, and it includes that response.

Let $Q$ be a mass-weighted displacement, in amu$^{1/2}$ Å, measured from a reference geometry $Q=0$. Let $h(Q)$ be a Hermitian one-electron Hamiltonian, smooth in $Q$, with

$$h(Q)\,|k(Q)\rangle=\varepsilon_k(Q)\,|k(Q)\rangle,\qquad \langle k|l\rangle=\delta_{kl}.$$

The orbital $i$ is a band state and $f$ is the defect level, taken as nondegenerate. A prime on $h$ or $\varepsilon$ denotes $\partial/\partial Q$, and quantities without an argument are taken at $Q=0$. With $\Delta=\varepsilon_f-\varepsilon_i$, the result is

$$W\equiv\langle i|h'|f\rangle=\Delta\,\langle i|\partial_Q f\rangle. \tag{1}$$

The difference $\Delta$ is vertical: both energies belong to the same geometry. For capture of an electron from a conduction band it is negative.

## Where the coupling enters the rate

Take the product states $|i\rangle\chi_m(Q)$ and $|f\rangle\chi_n(Q)$, with the orbitals frozen at $Q=0$ and $\chi$ the vibrational functions. The lattice kinetic energy does not act on frozen orbitals, and a lattice potential common to both states multiplies $\langle i|f\rangle=0$. What remains is the matrix element of $h(Q)=h+Qh'+\dots$. Its first term gives $\langle i|h|f\rangle=\varepsilon_f\langle i|f\rangle=0$. To leading order in $Q$,

$$\langle i\chi_m|H|f\chi_n\rangle=W\,\langle\chi_m|Q|\chi_n\rangle. \tag{2}$$

In this linear approximation the golden rule contains $W^2$ for each vibrational transition. When many phonons are released, higher powers of $Q$ can add noticeably to the matrix element. One carrier in a volume $V$ has the concentration $1/V$, so a rate $\Gamma$ corresponds to a capture coefficient $C=V\Gamma$. The electronic factor in $C$ is $VW^2$.

## First-order perturbation theory

Write $f(Q)=f+Qf_1+\dots$ and $\varepsilon_f(Q)=\varepsilon_f+Q\varepsilon_f'+\dots$. The terms linear in $Q$ in the eigenvalue equation are

$$(h-\varepsilon_f)|f_1\rangle+(h'-\varepsilon_f')|f\rangle=0. \tag{3}$$

Projection on $f$ removes the first term, because $\langle f|h=\varepsilon_f\langle f|$, and leaves $\varepsilon_f'=\langle f|h'|f\rangle$. Projection on another orbital $k$ gives

$$(\varepsilon_k-\varepsilon_f)\langle k|f_1\rangle+\langle k|h'|f\rangle=0.$$

Division by the energy difference yields all components except the one along $f$:

$$|f_1\rangle=\sum_{k\ne f}|k\rangle\frac{\langle k|h'|f\rangle}{\varepsilon_f-\varepsilon_k}. \tag{4}$$

Normalization requires $\langle f|f_1\rangle+\langle f_1|f\rangle=0$, so the missing component is purely imaginary. It is fixed by the phase convention, and (4) sets it to zero. Projecting (4) on $i$ keeps one term of the sum,

$$\langle i|f_1\rangle=\frac{\langle i|h'|f\rangle}{\varepsilon_f-\varepsilon_i},$$

which is (1). A different smooth phase, $e^{i\theta(Q)}f(Q)$ with $\theta(0)=0$, adds $i\theta'f$ to the derivative. Its overlap with orbital $i$ vanishes, so $W$ does not change. The sum over states is not needed in practice, since $f_1$ can be obtained by recalculating $f$ at displaced geometries.

Differentiating $\langle i|f\rangle=0$ gives $\langle i|\partial_Qf\rangle=-\langle\partial_Qi|f\rangle$. For real orbitals,

$$W=(\varepsilon_i-\varepsilon_f)\langle f|\partial_Q i\rangle. \tag{5}$$

Either orbital may be displaced, provided that the sign of the energy difference follows the choice. If band states are degenerate, displacing $f$ is the simpler choice, because $i$ then stays fixed.

When $\Delta\to0$ at fixed $W$, the overlap derivative $W/\Delta$ diverges while the coupling stays finite. Numerically, a small number then multiplies a large one, and at $\Delta=0$ equation (1) cannot be used.

## Many electrons and self-consistency

For noninteracting electrons, let two determinants contain the same orbitals $a,b,\dots$ and differ by $i$ against $f$. The overlap of the first at $Q=0$ with the second at $Q$ is the determinant of the orbital overlaps. In the column belonging to $f(Q)$ every entry is of order $Q$. The remaining columns have unit diagonal entries up to order $Q^2$, with aligned phases, and off-diagonal entries of order $Q$. Hence

$$\langle\Phi_i(0)|\Phi_f(Q)\rangle=\langle i|f(Q)\rangle+O(Q^2), \tag{6}$$

and the derivative at $Q=0$ is $\langle i|\partial_Qf\rangle$. The total energies are sums of orbital energies, so their difference is $\Delta$, and (1) holds unchanged for the determinants.

In a mean-field theory $h(Q)=T+V(Q)+v[n(Q)]$, where $T$ is the kinetic energy, $V$ the external potential and $v$ the potential generated by the density $n$. The derivation used nothing but the eigenvalue equation of $h(Q)$, so

$$\Delta\,\langle i|\partial_Qf\rangle=\langle i|\partial_QV+\partial_Qv|f\rangle. \tag{7}$$

The overlap formula includes the response $\partial_Qv$ without a separate calculation. The identity is exact for the mean-field Hamiltonian. Its use as the coupling of interacting electrons is an approximation, since total energies are then no longer sums of orbital energies and the true states are not determinants.

The two orbitals must come from the same Hamiltonian. Suppose instead that $i$ is an eigenstate of $h+D$, as happens when it is taken from another charge state or occupation. Then $\langle i|h=\varepsilon_i\langle i|-\langle i|D$, and projecting (3) on $i$ gives

$$\langle i|h'|f\rangle=\Delta\langle i|\partial_Qf\rangle+\langle i|D|\partial_Qf\rangle+\varepsilon_f'\langle i|f\rangle. \tag{8}$$

The last two terms are missing if (1) is applied to such a pair.

## Finite displacements

Let $S(\delta)=\langle i(0)|f(\delta)\rangle$. Two estimates of $W$ are

$$W_+(\delta)=\frac{\Delta S(\delta)}{\delta},\qquad
W_c(\delta)=\Delta\,\frac{S(\delta)-S(-\delta)}{2\delta}. \tag{9}$$

Their errors follow from the next order. With $f_2$ the coefficient of $Q^2$ in $f(Q)$ and $\varepsilon_2$ that in $\varepsilon_f(Q)$, the quadratic terms of the eigenvalue equation are

$$(h-\varepsilon_f)|f_2\rangle+(h'-\varepsilon_f')|f_1\rangle+\left(\tfrac12h''-\varepsilon_2\right)|f\rangle=0.$$

Projection on $i$ turns the first term into $-\Delta\langle i|f_2\rangle$ and removes $\varepsilon_2$. Inserting (4), with $\langle i|f_1\rangle=W/\Delta$ and $h'_{kl}=\langle k|h'|l\rangle$, gives

$$c_2\equiv\Delta\langle i|f_2\rangle=\sum_{k\ne f}\frac{h'_{ik}h'_{kf}}{\varepsilon_f-\varepsilon_k}-\frac{h'_{ff}W}{\Delta}+\frac12h''_{if}. \tag{10}$$

Thus $W_+(\delta)=W+c_2\delta+O(\delta^2)$. In the central difference the even powers of $S$ cancel, which leaves $W_c(\delta)=W+O(\delta^2)$.

Diagonalization routines return orbitals with arbitrary phases. Before (9) is applied, $f(\pm\delta)$ must be multiplied by the phase that makes $\langle f(0)|f(\pm\delta)\rangle$ real and positive. If one of two real orbitals has the wrong sign, the central difference cancels the odd part and returns $\pm c_2\delta$ to leading order. This tends to zero with the step and can pass for a weak coupling.

A two-level case shows the failure near a crossing. In the basis $(i,f)$ take diagonal energies $0$ and $\Delta$ and the off-diagonal element $WQ$. The upper-component amplitude of the state that starts as $f$ is $S=\sin\vartheta$ with $\tan2\vartheta=2WQ/\Delta$. Set $x=2WQ/\Delta$. Then $\vartheta=x/2-x^3/6+\dots$, and $\sin\vartheta=x/2-x^3/6-x^3/48+\dots=x/2-3x^3/16+\dots$, so

$$\frac{\Delta S}{Q}=W\left[1-\frac32\left(\frac{WQ}{\Delta}\right)^2+\dots\right]. \tag{11}$$

For $|WQ|\gg|\Delta|$ the angle saturates at $|\vartheta|=\pi/4$, and the estimate falls as $|\Delta|/(\sqrt2|Q|)$, whatever the value of $W$. The step must therefore satisfy $|W\delta|\ll|\Delta|$. In a real system this is necessary but not sufficient, because other orbitals and the curvature of $h$ also contribute.

## Removing the cell volume

In a large cell of volume $V$ the lowest band state has an amplitude proportional to $V^{-1/2}$, and so has its coupling $W$. The product $VW^2$ becomes independent of the cell when the cell is large, but a defect distorts the band state in a cell of moderate size. For a spherical defect, an s-type $f$ and a breathing displacement, which keeps $h'$ spherical, the distortion can be removed.

Let $u(r)=r\psi_i(r)$, with $\psi_i$ normalized in the cell. Outside the short-range potential, at wave number $k$,

$$u=A\sin(kr+\eta),\qquad u'=Ak\cos(kr+\eta),\qquad k^2u^2+u'^2=A^2k^2,$$

where the prime on $u$ means $d/dr$. An incoming plane wave of density $1/V$ has the scattered s component $e^{i\eta}\sin(kr+\eta)/(kr\sqrt V)$. The regular radial solution at a given energy is unique up to a factor, so this component equals the cell state divided by $Ak\sqrt V$, apart from a phase. The coupling scales by the same factor:

$$(VW^2)_{\rm pw}=\frac{W_{\rm cell}^2}{k^2u^2+u'^2}. \tag{12}$$

The right side is evaluated at any radius outside the potential. It requires that $f$ has decayed before the cell boundary.

The direct product $VW_{\rm cell}^2$ differs from (12) even for a slow carrier. At low energy the outside wave is proportional to $\sin[k(r-a)]/(kr)$, with $a$ the scattering length. In a spherical cell of radius $R$ with zero slope at its surface, and for small positive $a/R$, the lowest band state has $k^2\approx3a/R^3$. To first order in $a$ the wave is then $1-a/r-ar^2/(2R^3)$. The last term comes from the finite energy of the cell state and contributes at the same order as the first correction. If the small interior is treated with the same expression, the mean density is

$$\frac{3}{R^3}\int_0^R\left(1-\frac{2a}{r}-\frac{ar^2}{R^3}\right)r^2dr=1-\frac{3a}{R}-\frac{3a}{5R}=1-\frac{18a}{5R}. \tag{13}$$

Normalization in the cell divides by this number. To this order the direct product is too large by the factor $1+18a/(5R)$, an error that decays only as the inverse of the cell radius.

## Worked example: a neutral deep trap

The model is a single-band electron in a spherical well,

$$h=-\frac{\hbar^2}{2m}\nabla^2-D\,e^{-r^2/b^2},\qquad b=b_0+\frac{Q}{\sqrt{4M}}.$$

Four neighbours of mass $M$ move outward by $d$, so $Q^2=4Md^2$, and the well range is assumed to grow by $d$. With $M=70$ amu, $1/\sqrt{4M}=0.0598$ amu$^{-1/2}$. The other inputs are $m=0.20\,m_e$, $b_0=3.0$ Å and a level 1.00 eV below the band edge, which fixes $D=11.03$ eV. The cell is a sphere of radius 20 Å with zero normal derivative at its surface, and $i$ is its lowest band state. The numbers below come from a radial grid of spacing 0.05 Å. At convergence $D$ is larger by about 0.001 eV (11.035 eV) and $|W|$ by about $3\times10^{-6}$ eV/(amu$^{1/2}$ Å), so the last digit of $D$ and of the four-digit estimates can move by one unit.

That state lies at 0.089 eV, because the cell is finite. Hence $\Delta=-1.000-0.089=-1.089$ eV. Orbitals at $Q=\pm0.02$ amu$^{1/2}$ Å give $\langle i|\partial_Qf\rangle=0.01866$ per amu$^{1/2}$ Å, and

$$W=-1.089\times0.01866=-0.0203\ \text{eV/(amu}^{1/2}\text{Å)}.$$

The direct integral of $\partial_QV$ between the two orbitals gives the same value to within $10^{-7}$ of this unit. This tests (1), since the integral uses no displaced orbital. Displacing $i$ instead, or using three-electron determinants, also gives $-0.0203$. The sign depends on the orbital phases, here both positive at the centre. Per ångström of neighbour displacement, $|W|=0.0203/0.0598=0.34$ eV/Å.

At $\delta=0.4$ amu$^{1/2}$ Å the one-sided estimate is $-0.01962$, which is 3.4% too small in magnitude. Equation (10) gives $c_2=0.00180$ eV/(amu Å$^2$) and predicts $-0.01960$. The central estimate is $-0.02035$, off by 0.1%, and its error grows by a factor 4.0 when the step is doubled, as a quadratic error should. The two-level formula (11) would give an error below 0.01% and of the opposite sign, so two-level mixing is not its main source.

For the self-consistent case a second electron occupies $f$. Its repulsion and a compensating positive core charge are both screened by a constant of 5. The core charge is a Gaussian of range $b_0$, held fixed as $Q$ changes. The excess found below depends on this choice: it is 5.5% for a fixed range of 2 Å, 8% for 5 Å, and 6.2% if the core range follows $b$. The overlap formula and the full derivative both give $-0.0185$ eV/(amu$^{1/2}$ Å). The bare derivative between the same orbitals gives $-0.0197$, the 6% excess quoted at the start.

## What the model leaves out, and how much it matters

The cell size has a large effect. The direct product is $VW^2=33510\times0.0203^2\approx13.8$ eV$^2$ Å/amu, while the value near the band edge is 4.3, smaller by a factor 3.2. Equation (12) reduces 13.8 to 3.90 in the same cell. A cell of radius 100 Å, interpolated to the same energy, gives 3.92, which tests the scaling. The remaining step from 3.90 to 4.3 comes from the 89 meV energy of the cell state. The scattering length of this well is 6.4 Å, so $a/R=0.32$ is not small. The first-order factor from (13), 2.15, therefore falls well short of the actual ratio $13.8/3.90\approx3.5$, and (13) is a guide only for larger cells. At $\tfrac32k_BT=39$ meV, for 300 K, the strength is 4% below its band-edge value. This is the value at one energy, not a thermal average.

Lattice relaxation has a small effect on $W$ in this model. With the electron captured, the lattice energy $\tfrac12\omega^2Q^2+\varepsilon_f'Q$ is lowest at $Q_r=-\varepsilon_f'/\omega^2$. For $\varepsilon_f'=-0.0981$ eV/(amu$^{1/2}$ Å) and a phonon energy of 40 meV, $Q_r=0.256$ amu$^{1/2}$ Å. The energy gained is $\tfrac12\times0.0981\times0.256=0.0126$ eV. Adding it to the vertical difference in (1) would raise $|W|$ by 1.2%. Evaluating $W$ at $Q_r$ lowers its magnitude by 2.2%. The thermal root-mean-square displacement is 0.28 amu$^{1/2}$ Å, and the mixing of the two orbitals, $|W|Q_{\rm rms}/|\Delta|=0.005$, is small. This does not by itself justify frozen orbitals, because $W$ shrinks as the cell grows and the mixing with the other band states was not summed.

The inputs are rough values in the regime of a deep electron trap on a nitrogen site in GaN, with a gap of about 3.4 eV. The relaxation energy is about a third of one phonon, while capture from the band edge must release $(1.00+0.013)/0.040\approx25$ phonons, so this model centre would be a poor multiphonon trap despite its coupling. In strongly relaxing centres the changes of $W$ with geometry must be recalculated and may be much larger. A level 1.0 eV deep in a gap of 3.4 eV lies beyond the range in which a single parabolic band is accurate. Lowering the mass to $0.20\,(1-1.0/3.4)=0.141\,m_e$, a two-band estimate of the mass that governs decay into the gap, raises $|W|$ by 66% and $W^2$ by a factor 2.8. The cell and the level energy were held fixed in this comparison and the well depth was readjusted. The lower mass was given to both orbitals, although the band state should keep the band-edge mass, so the change only indicates the sensitivity. The example thus gives at best the order of magnitude of $W$ for a cell of this size, while the agreement between overlap and matrix element does not depend on that limitation. A charged centre would also attract or repel the carrier at long range, which (12) does not cover.

The remaining digits are in the numerical output below.

## Numbers as computed

```
input electron mass: 0.20 m_e; band gap: 3.4 eV
input level below band edge: 1.00 eV
input well range b0: 3.0 A; neighbour mass: 70 amu
input phonon energy: 40 meV; temperature: 300 K
input screening constant (mean-field test): 5.0
cell radius: 20 A; cell volume: 33510 A^3
range change per Q: 0.05976 amu^-1/2
solved well depth: 11.0341 eV
defect level e_f: -1.00000 eV; band state e_i: 0.08911 eV
vertical difference e_f - e_i: -1.08911 eV
central step: 0.02 amu^1/2 A
overlap slope <i|df/dQ>: 0.0186617 1/(amu^1/2 A)
W from overlap: -0.0203246 eV/(amu^1/2 A)
W from matrix element: -0.0203245 eV/(amu^1/2 A)
W from derivative of i: -0.0203246 eV/(amu^1/2 A)
W from three-electron determinants: -0.0203246 eV/(amu^1/2 A)
|W| per neighbour displacement: 0.3401 eV/A
W on halved grid spacing: -0.0203291 eV/(amu^1/2 A)
one-sided error coefficient c2, formula: 1.802551e-03 eV/(amu A^2)
one-sided error coefficient c2, numerical: 1.802635e-03 eV/(amu A^2)
one-sided W at step 0.4: -0.0196243 eV/(amu^1/2 A)
W + c2*step at step 0.4: -0.0196035 eV/(amu^1/2 A)
central W at step 0.4: -0.0203459 eV/(amu^1/2 A)
central W at step 0.8: -0.0204100 eV/(amu^1/2 A)
central error ratio on halving the step: 4.006
mean-field case, level: -1.0455 eV; band state: 0.0868 eV
mean-field W from overlap: -0.018513 eV/(amu^1/2 A)
mean-field W, full derivative: -0.018513 eV/(amu^1/2 A)
mean-field W, bare derivative only: -0.019691 eV/(amu^1/2 A)
bare relative to full: 6.36 %
V*W^2 taken directly from cell: 13.8427 eV^2 A/amu
V*W^2 plane-wave normalized, this cell: 3.8981 eV^2 A/amu
same energy, cell of radius 100 A: 3.9200 eV^2 A/amu
near band edge (0.412 meV): 4.3379 eV^2 A/amu
at thermal energy 38.8 meV: 4.1484 eV^2 A/amu
direct cell value / band-edge value: 3.191
thermal value / band-edge value: 0.956
level slope de_f/dQ: -0.09805 eV/(amu^1/2 A)
relaxed displacement: 0.2562 amu^1/2 A
neighbour displacement: 0.0153 A
relaxation energy: 12.56 meV
relaxation energy / vertical difference: 1.15 %
W at relaxed geometry: -0.0198715 eV/(amu^1/2 A)
change of W on relaxation: -2.23 %
thermal rms Q: 0.2837 amu^1/2 A
orbital mixing |W| Q_rms/|gap|: 0.00529
reduced mass for nonparabolicity: 0.1412 m_e
W with reduced mass: -0.0337122 eV/(amu^1/2 A)
change of W with reduced mass: 65.9 %
```
